# Why the doubly positive silicon self-interstitial favours the tetrahedral site: test program

```python
"""
Result under test: in this model, a doubly positive silicon self-interstitial
favours the tetrahedral site T over the hexagonal site H because its filled a1
pair is repelled less at T, while the high t2 level, costly when occupied, is
empty.

Model: extended Hueckel with overlap. The interstitial has one s and three p
orbitals; each host atom shows one filled sigma orbital (energy E_BOND).
Overlap = amplitude * exp(-(r - R_REF)/DECAY), times a direction cosine for p.
Energies are in eV from vacuum, lengths in nm. Charge 2+ fills all host
orbitals and a1; the neutral atom has two more electrons in the next level.
Parameters are round values in the rough regime of silicon. The 2+ preference
for T depends on them: it nearly vanishes if E_P is lowered to -7.5 eV.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar

A_LAT, R_REF, DECAY = 0.543, 0.235, 0.06
E_S, E_P, E_BOND = -14.0, -5.0, -10.0
K_WH = 1.75
S_AMP, P_AMP = 0.12, 0.20
E_VAL, E_CON = -4.9, -3.8
SPRING, EPS_R, TEMP = 1200.0, 12.0, 300.0
H_S = K_WH * (E_S + E_BOND) / 2
H_P = K_WH * (E_P + E_BOND) / 2

T_SITE = A_LAT * np.array([0.5, 0.5, 0.5])
H_SITE = A_LAT * np.array([0.625, 0.625, 0.625])
AXIS = np.ones(3) / np.sqrt(3)


def build_host(radius=0.80):
    """Diamond-lattice atoms around the midpoint between T and H."""
    fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
    basis = np.vstack([fcc, fcc + 0.25])
    cells = np.array([[i, j, k] for i in range(-2, 4)
                      for j in range(-2, 4) for k in range(-2, 4)])
    atoms = A_LAT * (cells[:, None, :] + basis[None, :, :]).reshape(-1, 3)
    centre = (T_SITE + H_SITE) / 2
    return atoms[np.linalg.norm(atoms - centre, axis=1) < radius]


HOST = build_host()
N_HOST = len(HOST)


def solve(position, host=HOST, s_amp=S_AMP):
    """Levels, orbitals and overlap matrix from generalized diagonalization."""
    vectors = host - position
    r = np.linalg.norm(vectors, axis=1)
    decay = np.exp(-(r - R_REF) / DECAY)
    block = np.vstack([s_amp * decay, P_AMP * decay * (vectors.T / r)])
    size = 4 + len(host)
    overlap = np.eye(size)
    overlap[:4, 4:] = block
    overlap[4:, :4] = block.T
    onsite = np.array([E_S] + [E_P] * 3 + [E_BOND] * len(host))
    ham = K_WH * overlap * (onsite[:, None] + onsite[None, :]) / 2
    np.fill_diagonal(ham, onsite)
    levels, orbitals = eigh(ham, overlap)
    return levels, orbitals, overlap


def energy(position, charge, host=HOST, s_amp=S_AMP):
    """Total orbital energy relative to separated closed shells."""
    levels = solve(position, host, s_amp)[0]
    pairs = N_HOST + 1 + (1 if charge == 0 else 0)
    return 2 * levels[:pairs].sum() - 2 * (E_S + N_HOST * E_BOND)


def channel_roots(e_orb, h_res, gram):
    """Both levels of one symmetry channel, lower one first."""
    return np.sort(np.roots([1 - gram,
                             -(e_orb + E_BOND) + 2 * h_res * gram,
                             e_orb * E_BOND - h_res**2 * gram]).real)


def closed_shell_parts(gram_s, gram_p):
    """Repulsion of filled a1 and donation into the three empty p orbitals."""
    repulsion = 2 * (E_S + E_BOND - 2 * H_S) * gram_s / (1 - gram_s)
    donation = sum(2 * (channel_roots(E_P, H_P, g)[0] - E_BOND)
                   for g in gram_p)
    return repulsion, donation


# Levels at T and H from full diagonalization
lev_t, orb_t, ovl_t = solve(T_SITE)
lev_h = solve(H_SITE)[0]
t2 = lev_t[N_HOST + 1:N_HOST + 4]
p_h = lev_h[N_HOST + 1:N_HOST + 4]
assert np.ptp(t2) < 1e-4
assert p_h[1] - p_h[0] > 0.5 and abs(p_h[2] - p_h[1]) < 1e-4
assert np.max(np.abs(orb_t[0, N_HOST + 1:])) < 1e-3
assert lev_t[N_HOST] < E_VAL and lev_h[N_HOST] < E_VAL
assert E_VAL < p_h[0] < t2[0] < E_CON

# Orbital populations of the doubly positive atom at T
filled = orb_t[:, :N_HOST + 1]
density = 2 * filled @ filled.T
gross = np.diag(density @ ovl_t)
pop_s, pop_p = gross[0], gross[1:4].sum()
assert abs(pop_s - 2) < 1e-4

# Channel formulas from hand-counted neighbour shells:
# (number of atoms, distance / lattice constant, mean squared axial cosine)
shells_t = [(4, np.sqrt(3) / 4, 1 / 3), (6, 0.5, 1 / 3),
            (12, np.sqrt(11) / 4, 1 / 3), (8, np.sqrt(3) / 2, 1 / 3)]
shells_h = [(6, np.sqrt(11) / 8, 1 / 33), (2, np.sqrt(27) / 8, 1.0),
            (6, np.sqrt(27) / 8, 49 / 81), (6, np.sqrt(43) / 8, 1 / 129)]


def shell_grams(shells):
    weights = [n * np.exp(-2 * (d * A_LAT - R_REF) / DECAY)
               for n, d, _ in shells]
    total = sum(weights)
    axial = sum(w * s[2] for w, s in zip(weights, shells))
    side = (total - axial) / 2
    return S_AMP**2 * total, [P_AMP**2 * g for g in (axial, side, side)]


gs_t, gp_t = shell_grams(shells_t)
gs_h, gp_h = shell_grams(shells_h)
assert abs(channel_roots(E_P, H_P, gp_t[0])[1] - t2.mean()) < 2e-3
assert abs(channel_roots(E_P, H_P, gp_h[0])[1] - p_h[0]) < 2e-3
rep_t, don_t = closed_shell_parts(gs_t, gp_t)
rep_h, don_h = closed_shell_parts(gs_h, gp_h)
e2_t, e2_h = energy(T_SITE, 2), energy(H_SITE, 2)
e0_t, e0_h = energy(T_SITE, 0), energy(H_SITE, 0)
# Omitted distant shells contribute at the meV level.
assert abs(rep_t + don_t - e2_t) < 5e-3
assert abs(rep_h + don_h - e2_h) < 5e-3

# Site preference, positive when T is lower
pref2, pref0 = e2_h - e2_t, e0_h - e0_t
assert pref2 > 0 and pref0 < 0
pref2_no_s = energy(H_SITE, 2, s_amp=0) - energy(T_SITE, 2, s_amp=0)
assert pref2_no_s < 0

# Linear splitting of t2 under a displacement along [111]
step = 0.001


def singlet_doublet(position):
    levels = solve(position)[0][N_HOST + 1:N_HOST + 4]
    single = np.argmax(np.abs(levels - levels.mean()))
    return levels[single], np.delete(levels, single).mean()


plus = singlet_doublet(T_SITE + step * AXIS)
minus = singlet_doublet(T_SITE - step * AXIS)
slope_1 = (plus[0] - minus[0]) / (2 * step)
slope_2 = (plus[1] - minus[1]) / (2 * step)
assert abs(slope_1) > 1.0
assert abs(slope_1 / slope_2 + 2) < 0.04

# Empty t2: no linear force and a local minimum; two electrons in t2:
# unstable both ways along [111]
force_2 = -(energy(T_SITE + step * AXIS, 2)
            - energy(T_SITE - step * AXIS, 2)) / (2 * step)
assert abs(force_2) < 0.02 * abs(slope_1)
move = 0.01
directions = [AXIS, np.array([1., 0, 0]), np.array([1., 1, 0]) / np.sqrt(2)]
rises = [energy(T_SITE + sign * move * v, 2) - e2_t
         for v in directions for sign in (1, -1)]
assert min(rises) > 0
drops = [energy(T_SITE + sign * move * AXIS, 0) - e0_t for sign in (1, -1)]
assert max(drops) < 0
path = np.array([energy(T_SITE + x * (H_SITE - T_SITE), 2)
                 for x in np.linspace(0, 1, 13)])
assert np.argmin(path) == 0

# Fermi level where neutral H replaces doubly positive T, if only the fixed
# sites T and H are compared. Neutral H is not a minimum in this model: the
# lowest neutral energy on the T-H line is 0.35 eV below H, about a third of
# the way from T, and with that point the crossing is at 0.66 eV.
cross = p_h[0] + pref2 / 2 - E_VAL
fermi = np.linspace(0, E_CON - E_VAL, 2201)
mu = fermi + E_VAL
candidates = np.array([e2_t + 2 * mu, e2_h + 2 * mu,
                       e0_t + 0 * mu, e0_h + 0 * mu])
winner = np.argmin(candidates, axis=0)
assert winner[0] == 0 and winner[-1] == 3
assert set(winner) == {0, 3}
assert abs(fermi[np.argmax(winner == 3)] - cross) < 1e-3


# Neglected effects: radial relaxation of the nearest shell
def relax(position, charge):
    vectors = HOST - position
    r = np.linalg.norm(vectors, axis=1)
    near = r < r.min() + 0.005

    def total(shift):
        moved = HOST.copy()
        moved[near] += shift * vectors[near] / r[near, None]
        elastic = 0.5 * SPRING * near.sum() * shift**2
        return energy(position, charge, moved) + elastic
    best = minimize_scalar(total, bounds=(0, 0.04), method="bounded",
                           options={"xatol": 1e-6})
    return best.fun, best.x, r.min()


rel_t, out_t, near_t = relax(T_SITE, 2)
rel_h, out_h, near_h = relax(H_SITE, 2)
pref2_relaxed = rel_h - rel_t
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9


def cavity_energy(radius):
    return -4 * coulomb / (2 * radius) * (1 - 1 / EPS_R)


polar_shift = cavity_energy(near_h + out_h) - cavity_energy(near_t + out_t)
pair_repulsion = coulomb / (EPS_R * near_t)
thermal = const.k * TEMP / const.e
assert pref2_relaxed > 0
assert pref2_relaxed + polar_shift > 0


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}")


print("INPUTS (round, roughly silicon-like; energies from vacuum)")
show("lattice constant", A_LAT, "nm")
show("overlap reference distance", R_REF, "nm")
show("overlap decay length", DECAY, "nm")
print(f"s, p, bond energies: {E_S:.1f}, {E_P:.1f}, {E_BOND:.1f} eV")
print(f"s, p overlap amplitudes: {S_AMP:.2f}, {P_AMP:.2f}")
show("Hueckel factor K", K_WH, "(no unit)", 2)
print(f"valence, conduction edges: {E_VAL:.1f}, {E_CON:.1f} eV")
print(f"coupling h for s, p: {H_S:.3f}, {H_P:.3f} eV")
print(f"host atoms in fragment: {N_HOST}")
print("LEVELS AND GEOMETRY")
print(f"nearest distance T, H: {near_t:.4f}, {near_h:.4f} nm")
print(f"G for s at T, H: {gs_t:.4f}, {gs_h:.4f}")
print(f"G for t2 at T, a2u and eu at H: "
      f"{gp_t[0]:.4f}, {gp_h[0]:.4f}, {gp_h[1]:.4f}")
a1_roots = channel_roots(E_S, H_S, gs_t)
print(f"filled a1 pair of levels at T: "
      f"{a1_roots[0]:.3f}, {a1_roots[1]:.3f} eV")
show("t2 at T from vacuum", t2.mean(), "eV")
show("t2 at T above valence edge", t2.mean() - E_VAL, "eV")
show("a2u at H from vacuum", p_h[0], "eV")
show("a2u at H above valence edge", p_h[0] - E_VAL, "eV")
show("eu at H from vacuum", p_h[1:].mean(), "eV")
print(f"2+ gross s, p populations at T: {pop_s:.3f}, {pop_p:.3f}")
print("ENERGIES (preference = E_H - E_T; positive favours T)")
print(f"a1 repulsion at T, H: {rep_t:.3f}, {rep_h:.3f} eV")
print(f"donation energy at T, H: {don_t:.3f}, {don_h:.3f} eV")
print(f"2+ total at T, H: {e2_t:.3f}, {e2_h:.3f} eV")
show("2+ preference", pref2, "eV")
show("neutral preference", pref0, "eV")
show("twice level difference T - H", 2 * (t2.mean() - p_h[0]), "eV")
show("2+ preference without s overlap", pref2_no_s, "eV")
show("fixed-site crossing Fermi level above valence edge", cross, "eV")
print("DISPLACEMENTS FROM T")
print(f"t2 slopes, singlet and doublet: "
      f"{slope_1:.2f}, {slope_2:.2f} eV/nm")
show("test displacement", move, "nm")
print(f"2+ rise, smallest and largest: "
      f"{min(rises):.4f}, {max(rises):.4f} eV")
print(f"neutral change along +[111], -[111]: "
      f"{drops[0]:.3f}, {drops[1]:.3f} eV")
print("NEGLECTED EFFECTS")
show("spring constant per nearest atom", SPRING, "eV/nm^2", 0)
print(f"outward relaxation at T, H: {out_t:.4f}, {out_h:.4f} nm")
show("2+ preference after relaxation", pref2_relaxed, "eV")
show("relative permittivity", EPS_R, "(no unit)", 1)
show("cavity polarization change of preference", polar_shift, "eV")
show("preference with both", pref2_relaxed + polar_shift, "eV")
show("screened repulsion of two electrons", pair_repulsion, "eV")
print(f"thermal energy at {TEMP:.0f} K: {thermal:.4f} eV")
print("all tests passed")
```

It prints:

```
INPUTS (round, roughly silicon-like; energies from vacuum)
lattice constant: 0.543 nm
overlap reference distance: 0.235 nm
overlap decay length: 0.060 nm
s, p, bond energies: -14.0, -5.0, -10.0 eV
s, p overlap amplitudes: 0.12, 0.20
Hueckel factor K: 1.75 (no unit)
valence, conduction edges: -4.9, -3.8 eV
coupling h for s, p: -21.000, -13.125 eV
host atoms in fragment: 103
LEVELS AND GEOMETRY
nearest distance T, H: 0.2351, 0.2251 nm
G for s at T, H: 0.0831, 0.1225
G for t2 at T, a2u and eu at H: 0.0770, 0.0146, 0.1628
filled a1 pair of levels at T: -14.701, -7.667 eV
t2 at T from vacuum: -3.928 eV
t2 at T above valence edge: 0.972 eV
a2u at H from vacuum: -4.806 eV
a2u at H above valence edge: 0.094 eV
eu at H from vacuum: -2.557 eV
2+ gross s, p populations at T: 2.000, 0.382
ENERGIES (preference = E_H - E_T; positive favours T)
a1 repulsion at T, H: 3.264, 5.024 eV
donation energy at T, H: -0.805, -1.076 eV
2+ total at T, H: 2.459, 3.949 eV
2+ preference: 1.490 eV
neutral preference: -0.266 eV
twice level difference T - H: 1.756 eV
2+ preference without s overlap: -0.272 eV
fixed-site crossing Fermi level above valence edge: 0.839 eV
DISPLACEMENTS FROM T
t2 slopes, singlet and doublet: -21.86, 10.93 eV/nm
test displacement: 0.010 nm
2+ rise, smallest and largest: 0.0182, 0.0205 eV
neutral change along +[111], -[111]: -0.338, -0.179 eV
NEGLECTED EFFECTS
spring constant per nearest atom: 1200 eV/nm^2
outward relaxation at T, H: 0.0094, 0.0126 nm
2+ preference after relaxation: 0.837 eV
relative permittivity: 12.0 (no unit)
cavity polarization change of preference: -0.310 eV
preference with both: 0.528 eV
screened repulsion of two electrons: 0.510 eV
thermal energy at 300 K: 0.0259 eV
all tests passed
```
